Counting the vibrations of adamantane by site symmetry

Problem

Model adamantane, C₁₀H₁₆, as a harmonic molecule of symmetry Td with tetrahedral bond angles and assumed bond lengths of 1.5 Å (C–C) and 1.1 Å (C–H). The 24 operations permute x, y, z and reverse an even number of signs. The images of one atom under these operations form its orbit. Four atoms generate the model:

- bridgehead carbon at (a, a, a), a = 0.866 Å
- bridgehead hydrogen at (b, b, b), b = 1.50 Å
- methylene carbon at (c, 0, 0), c = 1.73 Å
- methylene hydrogen at (u, v, −v), u = 2.37 Å, v = 0.635 Å

The characters χ of the symmetry species are as follows, with I the identity:

       I   8C₃  3C₂  6S₄  6σd
A₁     1    1    1    1    1
A₂     1    1    1   −1   −1
E      2   −1    2    0    0
T₁     3    0   −1    1   −1
T₂     3    0   −1   −1    1

Find the number of vibrations of each species and the number of free structural parameters.

Solution

1. Derive the orbit formula.

An operation g of the point group G permutes an orbit's atoms and transforms their displacement vectors, so the displacements carry the representation Γperm ⊗ Γxyz. Its character is f(g)χxyz(g), where f(g) counts the atoms left in place. By character orthogonality, species i occurs

nᵢ = (1/|G|) Σ(g in G) χᵢ(g)* f(g) χxyz(g)

times, where |G| is the group order and * denotes complex conjugation.

The operations that fix an atom form its site group K. Writing f(g) as a sum over atoms and exchanging the sums gives one sum over K per atom. Site groups within an orbit are conjugate, so these sums are equal. The orbit holds |G|/|K| atoms, hence

nᵢ = (1/|K|) Σ(g in K) χᵢ(g)* χxyz(g).

This is Frobenius reciprocity: nᵢ is the overlap of species i with the vector representation, both restricted to K. Characters and counts are dimensionless.

2. Evaluate each site.

In Td, the vector (x, y, z) transforms as T₂.

Each bridgehead orbit has 4 atoms and K = C₃ᵥ = {I, 2C₃, 3σd}:
nᵢ = [χᵢ(I) + χᵢ(σd)]/2.

The methylene carbon orbit has 6 atoms and K = C₂ᵥ = {I, C₂, 2σd}:
nᵢ = [3χᵢ(I) − χᵢ(C₂) + 2χᵢ(σd)]/4.

The methylene hydrogen orbit has 12 atoms and K = Cₛ = {I, σd}:
nᵢ = [3χᵢ(I) + χᵢ(σd)]/2.

       A₁   A₂   E    T₁   T₂
C₃ᵥ    1    0    1    1    2
C₂ᵥ    1    0    1    2    3
Cₛ     2    1    3    4    5

3. Add the orbits and remove rigid motions.

Add the rows, taking C₃ᵥ twice. Subtract one T₂ for the translations and one T₁ for the rotations, whose character is det(g)χxyz(g):

Γvib = 5A₁ + 1A₂ + 6E + 7T₁ + 11T₂.

Weighting by the degeneracies χᵢ(I) gives 72 modes, equal to 3N − 6 for N = 26 atoms.

4. Count the structural parameters.

For A₁, the orbit formula is the trace of the average of the 3 × 3 matrices of K. That average projects onto the vectors left unchanged by K. Its trace therefore counts the directions in which an atom can move while keeping its site symmetry: one on an axis, two in a mirror plane.

No rigid motion belongs to A₁, so the 5 totally symmetric vibrations match the free structural parameters one for one. These are the lengths a, b, c, u and v, which can be varied independently about their model values without breaking Td.